# Moseley's Screening Constant Is Not the Remaining 1s Electron's Charge: test program

```python
"""K-alpha screening constant sigma, defined by E = (3/8)(Z - sigma)^2 hartree.

Result under test: to first order in 1/Z the remaining 1s electron gives only
sigma = 0.487 in the helium-like singlet line; with a full L shell the total is
1.056, about half of it from L electrons.
F0, F2, G0, G1: radial Coulomb and exchange integrals at nuclear charge 1.
lam = 1/Z multiplies the electron repulsion when lengths are scaled by Z.
Chlorine ions with 2, 9 and 17 electrons show the effect at finite Z.
"""
from fractions import Fraction as Fr
from math import factorial, sqrt
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

EV = physical_constants["Hartree energy in eV"][0]

# ---------- exact radial integrals from hydrogenic functions ----------
# r*R(r) = sqrt(norm2) * polynomial(r) * exp(-decay*r)
RADIAL = {"1s": (Fr(4), {1: Fr(1)}, Fr(1)),
          "2s": (Fr(1, 2), {1: Fr(1), 2: Fr(-1, 2)}, Fr(1, 2)),
          "2p": (Fr(1, 24), {2: Fr(1)}, Fr(1, 2))}


def product(a, b):
    poly = {}
    for i, x in RADIAL[a][1].items():
        for j, y in RADIAL[b][1].items():
            poly[i + j] = poly.get(i + j, Fr(0)) + x * y
    return poly, RADIAL[a][2] + RADIAL[b][2]


def ordered_part(inner, outer, k):
    """Integral over r < s of inner(r) r^k outer(s) / s^(k+1)."""
    (pi, a), (po, b) = inner, outer
    total = Fr(0)
    for n, x in pi.items():
        for m0, y in po.items():
            m = m0 - k - 1
            for q in range(m + 1):
                tail = Fr(factorial(m), factorial(q)) / b ** (m - q + 1)
                p = n + k + q
                total += x * y * tail * factorial(p) / (a + b) ** (p + 1)
    return total


def radial_integral(k, a, b, exchange=False):
    d1, d2 = (product(a, b),) * 2 if exchange else (product(a, a), product(b, b))
    norm = RADIAL[a][0] * RADIAL[b][0]
    return norm * (ordered_part(d1, d2, k) + ordered_part(d2, d1, k))


F11 = radial_integral(0, "1s", "1s")
F1s2s = radial_integral(0, "1s", "2s")
G1s2s = radial_integral(0, "1s", "2s", True)
F1s2p = radial_integral(0, "1s", "2p")
G1s2p = radial_integral(1, "1s", "2p", True)
F2s2p = radial_integral(0, "2s", "2p")
G2s2p = radial_integral(1, "2s", "2p", True)
F2p2p = radial_integral(0, "2p", "2p")
F2_2p2p = radial_integral(2, "2p", "2p")

c = Fr(4, 3)
sigma_direct = c * (F11 - F1s2p)
sigma_singlet = c * (F11 - F1s2p - G1s2p / 3)
sigma_triplet = c * (F11 - F1s2p + G1s2p / 3)
level_1s, level_2p = F11, 4 * (F1s2p + G1s2p / 3)
w_1s2s = F1s2s - G1s2s / 2
w_1s2p = F1s2p - G1s2p / 6
w_2s2p = F2s2p - G2s2p / 6
w_2p2p = F2p2p - Fr(2, 25) * F2_2p2p
share_1s = c * (F11 - w_1s2p)
share_2s = 2 * c * (w_1s2s - w_2s2p)
share_2p = 5 * c * (w_1s2p - w_2p2p)
sigma_full_L = share_1s + share_2s + share_2p


# ---------- two-electron configuration interaction, nuclear charge 1 ----------
def even_tempered(l, low, high, ratio):
    n = int(np.ceil(np.log(high / low) / np.log(ratio))) + 1
    return [[l, [low * ratio ** i, 1.0]] for i in range(n)]


basis = (even_tempered(0, 0.015, 3000, 2.5) + even_tempered(1, 0.015, 50, 2.5)
         + even_tempered(2, 0.25, 4, 2.5))
hyd = gto.M(atom="H 0 0 0", basis={"H": basis}, spin=1, verbose=0)
s_val, s_vec = np.linalg.eigh(hyd.intor("int1e_ovlp"))
X = (s_vec / np.sqrt(s_val)) @ s_vec.T
nuc = X.T @ hyd.intor("int1e_nuc") @ X
h = X.T @ hyd.intor("int1e_kin") @ X + nuc
n_orb = len(h)
# passing the integral array keeps the whole transformation in memory
g = ao2mo.restore(1, ao2mo.kernel(hyd.intor("int2e", aosym="s8"), X), n_orb)
labels = hyd.ao_labels(fmt=None)
shell = np.array([t[2][-1] for t in labels])
# bits 1, 2, 4 mark functions odd in x, y, z
odd = np.array([0 if "2" in t[3] else
                sum(bit for ch, bit in zip("xyz", (1, 2, 4)) if ch in t[3])
                for t in labels])
gerade = np.array([bin(v).count("1") % 2 == 0 for v in odd])


def ci_matrices(pairs, exchange_sign):
    i, j = np.array(pairs).T
    I, J, K, L = i[:, None], j[:, None], i[None, :], j[None, :]
    one = h[I, K] * (J == L) + (I == K) * h[J, L]
    two = g[I, K, J, L]
    if exchange_sign:
        two = two + exchange_sign * g[I, L, J, K]
    return one, two


def lowest(mats, lam):
    return eigh(mats[0] + lam * mats[1], eigvals_only=True,
                subset_by_index=[0, 0])[0]


R = range(n_orb)
even_pairs = [(i, j) for i in R for j in R if odd[i] == odd[j]]
p_pairs = [(i, j) for i in R for j in R if gerade[i] and odd[i] ^ odd[j] == 4]
ground = ci_matrices(even_pairs, 0)   # lowest state is the symmetric singlet
singlet_P = ci_matrices(p_pairs, 1)
triplet_P = ci_matrices(p_pairs, -1)


def slope(mats, step=0.01):
    return (lowest(mats, step) - lowest(mats, -step)) / (2 * step)


slope_g, slope_s, slope_t = slope(ground), slope(singlet_P), slope(triplet_P)
ci_singlet = 4 / 3 * (slope_g - slope_s)
ci_triplet = 4 / 3 * (slope_g - slope_t)
assert abs(slope_g - float(level_1s)) < 5e-4
assert abs(4 * slope_s - float(level_2p)) < 1e-3
assert abs(ci_singlet - float(sigma_singlet)) < 5e-4
assert abs(ci_triplet - float(sigma_triplet)) < 5e-4
assert abs((ci_singlet + 3 * ci_triplet) / 4 - float(share_1s)) < 5e-4


# ---------- explicit determinants check the L-shell sum ----------
def hydrogenic(mask, number):
    idx = np.where(mask)[0]
    full = np.zeros((n_orb, number))
    full[idx] = np.linalg.eigh(h[np.ix_(idx, idx)])[1][:, :number]
    return full


C = np.hstack([hydrogenic(shell == "s", 2)]
              + [hydrogenic((shell == "p") & (odd == b), 1) for b in (1, 2, 4)])
g5 = g
for _ in range(4):
    g5 = np.tensordot(g5, C, axes=(0, 0))


def repulsion(spin_orbitals):
    total = 0.0
    for a, (i, s) in enumerate(spin_orbitals):
        for j, t in spin_orbitals[:a]:
            total += g5[i, i, j, j] - (s == t) * g5[i, j, j, i]
    return total


def determinant_sigma(orbitals):
    closed = [(i, s) for i in orbitals for s in (0, 1)]
    k_hole = [x for x in closed if x != (0, 1)]
    l_hole = [x for x in closed if x != (4, 1)]
    return 4 / 3 * (repulsion(l_hole) - repulsion(k_hole))


det_full = determinant_sigma([0, 1, 2, 3, 4])
det_no_2s = determinant_sigma([0, 2, 3, 4])
assert abs(det_full - float(sigma_full_L)) < 1e-3
assert abs(det_full - det_no_2s - float(share_2s)) < 5e-4
inv_r = -np.einsum("pi,pq,qi->i", C, nuc, C)
sigma_point = 4 / 3 * (inv_r[0] - inv_r[4])
assert abs(sigma_point - 1) < 1e-3


# ---------- self-consistent K-alpha energies ----------
def k_alpha(Z, n_elec, low, relativistic=False):
    """E(1s hole) - E(2p hole), hartree, unrestricted Hartree-Fock."""
    shells = (even_tempered(0, low, 1.0e4 * Z * Z, 2.3)
              + even_tempered(1, low, 100.0 * Z * Z, 2.3))

    def solver(kind, charge, spin):
        mol = gto.M(atom="Cl 0 0 0", basis={"Cl": shells}, charge=charge,
                    spin=spin, verbose=0)
        mf = kind(mol)
        if relativistic:
            mf = mf.sfx2c1e()
        else:
            core = mol.intor("int1e_kin") + Z / 17 * mol.intor("int1e_nuc")
            mf.get_hcore = lambda *args, **kw: core
        mf.chkfile = None
        mf.conv_tol, mf.max_cycle = 1e-9 * Z * Z, 150
        return mf

    parent = solver(scf.RHF, 17 - n_elec - 1, 0)
    parent.init_guess = "1e" if n_elec == 9 else "minao"
    parent.kernel()
    assert parent.converged
    half = (n_elec + 1) // 2
    energy = []
    for hole in (0, 4):               # orbital order: 1s, 2s, 2p, 2p, 2p, ...
        occ = np.zeros((2, parent.mo_coeff.shape[1]))
        occ[:, :half] = 1
        occ[1, hole] = 0
        mf = solver(scf.UHF, 17 - n_elec, 1)
        mf._eri = parent._eri         # same basis, same repulsion integrals
        mf.get_occ = lambda mo_energy=None, mo_coeff=None, o=occ: o.copy()
        mo = parent.mo_coeff
        mf.kernel(dm0=np.array([(mo * o) @ mo.T for o in occ]))
        assert mf.converged
        energy.append(mf.e_tot)
    return energy[0] - energy[1]


def sigma_of(E, Z):
    return Z - sqrt(8 * E / 3)


Z = 17
E2 = Z ** 2 * (lowest(singlet_P, 1 / Z) - lowest(ground, 1 / Z))
E9 = k_alpha(Z, 9, 0.04)
E17 = k_alpha(Z, 17, 0.04)
E17_rel = k_alpha(Z, 17, 0.04, relativistic=True)
s2, s9, s17, s17r = (sigma_of(E, Z) for E in (E2, E9, E17, E17_rel))
s_68 = sigma_of(k_alpha(68, 9, 0.015 * 68 ** 2), 68)
s_136 = sigma_of(k_alpha(136, 9, 0.015 * 136 ** 2), 136)
s_limit = 2 * s_136 - s_68            # removes the 1/Z term
assert abs(s_limit - float(sigma_full_L)) < 4e-3
assert abs(s2 - float(sigma_singlet)) < 0.02
assert abs(s9 - 1) < 0.1 and abs(s17 - 1) < 0.1
assert abs(s17 - s9) < 0.2 * (s9 - s2)
assert s17r < s17


def show(label, value, unit="", digits=4):
    exact = f" = {value}" if isinstance(value, Fr) else ""
    print(f"{label}: {float(value):.{digits}f} {unit}{exact}")


print("Radial integrals at nuclear charge 1 (hartree)")
for name, value in (("F0(1s,1s)", F11), ("F0(1s,2s)", F1s2s),
                    ("G0(1s,2s)", G1s2s), ("F0(1s,2p)", F1s2p),
                    ("G1(1s,2p)", G1s2p), ("F0(2s,2p)", F2s2p),
                    ("G1(2s,2p)", G2s2p), ("F0(2p,2p)", F2p2p),
                    ("F2(2p,2p)", F2_2p2p)):
    show(name, value, "hartree", 5)
print("First-order screening constants (dimensionless)")
show("unit charge at the nucleus, numerical", sigma_point)
show("1s spectator, direct repulsion only", sigma_direct)
show("helium-like singlet line", sigma_singlet)
show("helium-like triplet line", sigma_triplet)
show("level constant of 1s in 1s2", level_1s)
show("level constant of 2p in 1s2p singlet", level_2p)
show("singlet line from configuration interaction", ci_singlet)
show("triplet line from configuration interaction", ci_triplet)
show("full L shell: share of one 1s electron", share_1s)
show("full L shell: share of two 2s electrons", share_2s)
show("full L shell: share of five 2p electrons", share_2p)
show("full L shell: share of all L electrons", share_2s + share_2p)
show("full L shell: total", sigma_full_L)
show("full L shell: total from determinants", det_full)
print("Nine-electron ions, self-consistent, nonrelativistic")
show("sigma at Z = 68", s_68)
show("sigma at Z = 136", s_136)
show("sigma extrapolated to infinite Z", s_limit)
print("Chlorine, Z = 17")
show("line energy, sigma set to 1", 3 / 8 * (Z - 1) ** 2 * EV, "eV", 1)
for name, E, s in (("2 electrons", E2, s2), ("9 electrons", E9, s9),
                   ("17 electrons", E17, s17),
                   ("17 electrons, spin-free relativistic", E17_rel, s17r)):
    show(name + ", line energy", E * EV, "eV", 1)
    show(name + ", sigma", s, "", 3)
show("added by the L electrons", s9 - s2, "", 3)
show("added by the M electrons", s17 - s9, "", 3)
print("verified")
```

Output:

```
Radial integrals at nuclear charge 1 (hartree)
F0(1s,1s): 0.62500 hartree = 5/8
F0(1s,2s): 0.20988 hartree = 17/81
G0(1s,2s): 0.02195 hartree = 16/729
F0(1s,2p): 0.24280 hartree = 59/243
G1(1s,2p): 0.05121 hartree = 112/2187
F0(2s,2p): 0.16211 hartree = 83/512
G1(2s,2p): 0.08789 hartree = 45/512
F0(2p,2p): 0.18164 hartree = 93/512
F2(2p,2p): 0.08789 hartree = 45/512
First-order screening constants (dimensionless)
unit charge at the nucleus, numerical: 1.0000 
1s spectator, direct repulsion only: 0.5096  = 743/1458
helium-like singlet line: 0.4868  = 19165/39366
helium-like triplet line: 0.5324  = 20957/39366
level constant of 1s in 1s2: 0.6250  = 5/8
level constant of 2p in 1s2p singlet: 1.0395  = 6820/6561
singlet line from configuration interaction: 0.4868 
triplet line from configuration interaction: 0.5324 
full L shell: share of one 1s electron: 0.5210  = 20509/39366
full L shell: share of two 2s electrons: 0.1372  = 38401/279936
full L shell: share of five 2p electrons: 0.3977  = 1001953/2519424
full L shell: share of all L electrons: 0.5349  = 673781/1259712
full L shell: total: 1.0559  = 1330069/1259712
full L shell: total from determinants: 1.0560 
Nine-electron ions, self-consistent, nonrelativistic
sigma at Z = 68: 1.0358 
sigma at Z = 136: 1.0460 
sigma extrapolated to infinite Z: 1.0561 
Chlorine, Z = 17
line energy, sigma set to 1: 2612.3 eV
2 electrons, line energy: 2780.2 eV
2 electrons, sigma: 0.494 
9 electrons, line energy: 2624.0 eV
9 electrons, sigma: 0.964 
17 electrons, line energy: 2613.5 eV
17 electrons, sigma: 0.996 
17 electrons, spin-free relativistic, line energy: 2623.5 eV
17 electrons, spin-free relativistic, sigma: 0.966 
added by the L electrons: 0.470 
added by the M electrons: 0.032 
verified
```
